**Question: How does the buffer layer set the hole injection of a punch-through IGBT, and can I use the formula for a lightly doped field stop?**

For the on-state of a punch-through IGBT I have this relation between the electron current I_n that enters the p⁺ emitter and the hole current I_p that crosses the n buffer:

I_n = I_sne [ P_L²/n_i² + I_p N_H W_H / (q A D_p n_i²) ]

Here N_H and W_H are the donor density and thickness of the buffer, and P_L is the plasma density at the edge of the drift region. From it I read that the gain I_p/I_n cannot exceed q A D_p n_i² / (I_sne N_H W_H).

Where do the two terms come from? And may I use the relation if the buffer is a field stop made of proton-induced donors at 10¹⁵ cm⁻³, next to a plasma that is denser than that?

**Answer**

The first term comes from the plasma, which fixes the pn product at the far side of the buffer. The second comes from the rise of pn that is needed to drive I_p through the buffer. The derivation of the relation requires that the holes in the buffer be few compared with the donors. Your field stop violates that condition, so I first derive a balance valid at any injection level, then obtain your formula from it, and finally solve the case where the formula fails.

**Conventions and premises**

The p⁺ emitter is the p⁺ layer at the collector terminal. The x axis points from it towards the drift region. The neutral buffer extends from x = 0 to x = W_H. Both currents are conventional currents, counted positive along +x: holes move towards the drift region, and electrons move into the p⁺ emitter. The gain is β = I_p/I_n.

1. The problem is one-dimensional, steady and isothermal, with area A. Carriers in the buffer are non-degenerate, so D = μV_T for each carrier, with V_T = kT/q.
2. The buffer is uniformly doped, fully ionised and quasi-neutral: n = p + N_H. D_p and D_n are constant in it.
3. Recombination and generation are neglected in the buffer and in the space-charge layers at its two ends. Hence I_p and I_n do not depend on x there.
4. The quasi-Fermi levels are flat across each of those space-charge layers, and n_i is the same in the buffer and the drift region. Hence pn has the same value on both sides of the buffer/drift transition.
5. The drift edge is in high injection, n = p = P_L, with P_L > n_i.
6. The p⁺ emitter obeys the ideal diode law with electron saturation current I_sne. If V is the junction voltage, then p₀n₀ = n_i² exp(V/V_T) at x = 0, and therefore

I_n = I_sne (p₀n₀/n_i² − 1).  (1)

**Step 1: one equation for the pn product**

The drift-diffusion equations are

I_p/A = qμ_p pE − qD_p dp/dx
I_n/A = qμ_n nE + qD_n dn/dx.

Since N_H is uniform, dn/dx = dp/dx = p′. Define

a = I_p/(qAD_p),  b = I_n/(qAD_n).

Dividing the two equations by qD_p and qD_n and using the Einstein relation gives

a = pE/V_T − p′
b = nE/V_T + p′.

Multiply the first by n, the second by p, and subtract. The field terms cancel:

an − bp = −(n + p)p′.

Because n′ = p′, the right-hand side is minus the derivative of pn:

d(pn)/dx = −(an − bp).  (2)

No assumption about the injection level has entered.

**Step 2: integrate across the buffer**

Let Q_n = ∫n dx and Q_p = ∫p dx be the carrier numbers per area in the buffer, with both integrals running from 0 to W_H. Neutrality gives Q_n = N_H W_H + Q_p. Premises 4 and 5 give pn = P_L² at x = W_H. Integrating (2) then yields

p₀n₀ = P_L² + aQ_n − bQ_p.  (3)

**Step 3: the low-injection buffer**

Now add two conditions, to hold everywhere in the buffer:

p ≪ N_H  and  bp ≪ aN_H.

The first permits n → N_H. The second permits dropping bp beside an. Equation (2) becomes N_H p′ = −aN_H, or

p′ = −a.

This is pure hole diffusion with a linear profile. The omitted hole drift term is consistent with that: the electron equation gives pE/V_T = p(b − p′)/n ≈ p(a + b)/N_H, which is small compared with a under the same two conditions.

At the drift side, pn = P_L² gives p(W_H) = P_L²/N_H. The linear profile therefore means

I_p = qAD_p (p₀ − P_L²/N_H)/W_H.  (4)

Solve this for p₀:

p₀ = P_L²/N_H + I_p W_H/(qAD_p).

Put n₀ = N_H and this p₀ into the diode law (1):

I_n = I_sne [ (P_L² − n_i²)/n_i² + I_p N_H W_H/(qAD_p n_i²) ].  (5)

For P_L² ≫ n_i² the first term becomes P_L²/n_i², and (5) is your relation.

**Step 4: the bound on the gain**

Since P_L > n_i, the first term in (5) is positive. Dropping it makes the right-hand side smaller, so

I_n > I_sne I_p N_H W_H/(qAD_p n_i²),

and hence

β < β₀,  β₀ = qAD_p n_i²/(I_sne N_H W_H).  (6)

In this regime the buffer controls injection through the product N_H W_H. A larger dose requires a larger p₀n₀ for the same hole current, and (1) turns that into a larger electron current.

**Step 5: when the low-injection premise can hold**

The profile in Step 3 falls with x, so p is largest at x = 0. The condition p ≪ N_H is therefore

P_L²/N_H + aW_H ≪ N_H.

Both terms are positive, so each must be small by itself:

P_L ≪ N_H  and  I_p W_H/(qAD_p) ≪ N_H.

A plasma denser than the donors violates the first of these whatever the current is.

**Step 6: the buffer at any injection level**

Return to n = p + N_H. At the drift side, p_W(p_W + N_H) = P_L², whose positive root is

p_W = −N_H/2 + √(N_H²/4 + P_L²).  (7)

With n inserted, (2) reads

(2p + N_H)p′ = −[(a − b)p + aN_H].

Take a > b, so that the bracket is positive and p falls with x. Separating variables and writing c = a − b,

W_H = ∫ (2p + N_H)/(cp + aN_H) dp, from p_W to p₀.

The integrand splits into 2/c − N_H(a + b)/[c(cp + aN_H)]. Integration gives

W_H = 2(p₀ − p_W)/c − [N_H(a + b)/c²] ln[(cp₀ + aN_H)/(cp_W + aN_H)].  (8)

The diode law closes the problem, since it fixes b in terms of p₀:

b = I_sne [p₀(p₀ + N_H)/n_i² − 1]/(qAD_n).  (9)

For given I_p and P_L, (8) and (9) are one equation for p₀. It has at most one root with a > b: raising p₀ raises the upper limit of the integral, and it also raises b and with it the integrand. The integral can thus equal W_H once at most.

The bound on the gain generalises too. Insert (3) into (1):

I_n = I_sne [P_L² − n_i² + aQ_n − bQ_p]/n_i².

Move the b term, which is proportional to I_n, to the left, and drop the positive quantity P_L² − n_i²:

I_n [1 + I_sne Q_p/(qAD_n n_i²)] > I_sne I_p Q_n/(qAD_p n_i²).

Solving for I_p/I_n gives

β < β₀ (N_H W_H/Q_n) + (D_p/D_n)(Q_p/Q_n).  (10)

The two weights add up to 1, so this is a weighted mean of β₀ and D_p/D_n. With few holes in the buffer, Q_p → 0 and (6) returns. As holes fill the buffer, the weight shifts from β₀ to D_p/D_n.

The limit N_H → 0 shows what is left of the control by the donors. Then n = p, p_W = P_L, and (2) reduces to 2p′ = −(a − b), so

p₀ = P_L + (a − b)W_H/2.  (11)

The thickness remains in this result, and the donor density has gone.

**Numerical illustration: the proton-donor field stop**

Take a model field stop with these given conditions:

• N_H = 10¹⁵ cm⁻³, W_H = 10 µm, A = 1 cm²
• P_L = 10¹⁶ cm⁻³, I_p = 60 A

The remaining parameters are assumed for the model:

• D_p = 10 cm²/s, D_n = 30 cm²/s
• n_i = 10¹⁰ cm⁻³, I_sne = 5 × 10⁻¹² A

First, apply the low-injection formulas regardless. Equation (4) would need p₀ = 1.37 × 10¹⁷ cm⁻³, which is 137 times the donor density. The result contradicts the premise p ≪ N_H from which it was derived. The currents it gives are therefore not to be trusted:

• I_n = 6.87 A from (5)
• β = 8.73, below the bound β₀ = 32.0 from (6)

Next, solve the full problem. Equation (7) gives p_W = 9.51 × 10¹⁵ cm⁻³. The root of (8) with (9) is p₀ = 2.54 × 10¹⁶ cm⁻³, and it satisfies a > b. Then (1) gives

• I_n = 33.6 A
• β = 1.79
• injection efficiency I_p/(I_p + I_n) = 0.641, where the low-injection formula gives 0.897

So at the same I_p and P_L, the electron current is 4.88 times the low-injection value. The reason is visible in (3): the electrons that count are all those in the buffer, not the donors' share alone. Using Q_n = N_H W_H + Q_p in (3),

Q_p = (p₀n₀ − P_L² − aN_H W_H)/(a − b) = 1.75 × 10¹³ cm⁻²,

while the donor dose N_H W_H is 1.00 × 10¹² cm⁻². The bound (10) is then 2.05, far below β₀, and the computed gain respects it.

Finally, set N_H = 0 in the model and keep everything else. Equations (11) and (9) give I_n = 32.2 A instead of 33.6 A. Removing every donor changes the electron current by 4.0 percent. In this model state the donors of the field stop have little hold on the injection. At fixed I_p and P_L it is set mainly by I_sne, the thickness W_H and the diffusivities, so your formula should be replaced here by (8) with (9).